# Does a flat capacitance dispersion prove a low interface-trap density?

## Question

Suppose the capacitance of an n-type GaAs capacitor with an Al₂O₃ gate oxide is measured at room temperature from 1 kHz to 1 MHz, over the whole depletion range of gate bias. The curves agree to within about 2 %. Interface traps cause frequency dispersion, so may I conclude that the interface has few traps? If not, which traps could I have missed, and how would I find them?

## Answer

You may not. The curves limit the density of traps whose response rates fall in or near the tested window. Traps that are much slower or much faster can be dense and still leave the agreement between the curves nearly unchanged, even where they shift all the curves together.

**Response of one trap.** Let \(\varepsilon=E_c-E\) be the depth of a trap and \(\varepsilon_F=E_c-E_F\) the depth of the Fermi level, both at the surface. Let \(f\) be the trap's occupation. I assume that traps exchange electrons with the conduction band alone, with Boltzmann statistics and degeneracy factor one:

\[
\frac{df}{dt}=cn(1-f)-cn_1f,\qquad c=\sigma v,\quad n=N_ce^{-\varepsilon_F/kT},\quad n_1=N_ce^{-\varepsilon/kT}.
\]

Here \(\sigma\) is the capture cross-section, \(v\) the mean thermal speed and \(N_c\) the effective density of states. In equilibrium \(f=n/(n+n_1)\). A small surface-potential signal \(\delta\psi\,e^{i\omega t}\) changes the electron density by \(\delta n=n\,q\delta\psi/kT\). To first order,

\[
i\omega\,\delta f=c(1-f)\,\delta n-R\,\delta f,\qquad R=c(n+n_1).
\]

Since \(cn=fR\), this gives

\[
\delta f=\frac{f(1-f)}{1+i\omega/R}\,\frac{q\,\delta\psi}{kT}.
\]

With \(D\) traps per area and energy, the trap capacitance is

\[
C_{it}(\omega)=\frac{q^2}{kT}\int D\,\frac{f(1-f)}{1+i\omega/R}\,dE .
\]

**What the window sees at fixed bias.** The real part of \(1/(1+i\omega/R)\) is \(1/(1+\omega^2/R^2)\). The difference between the frequencies \(\omega_1<\omega_2\) therefore gives each trap the weight

\[
w=\frac{R^2}{R^2+\omega_1^2}-\frac{R^2}{R^2+\omega_2^2}
=\frac{\omega_2^2-\omega_1^2}{R^2+\omega_1^2\omega_2^2/R^2+\omega_1^2+\omega_2^2}.
\]

The denominator is smallest at \(R^2=\omega_1\omega_2\), where \(w=(\omega_2-\omega_1)/(\omega_2+\omega_1)=0.998\) for your window. For \(\omega_2\gg\omega_1\), slow traps have \(w\approx(R/\omega_1)^2\) and fast traps \(w\approx(\omega_2/R)^2\).

There is one subtlety. Each term of \(\mathrm{Re}\,C_{it}\) falls strictly with frequency, so in this model *exactly* zero dispersion of \(C_{it}\) would exclude traps with finite rates. A measurement has finite resolution and cannot establish that.

**From frequency to energy.** For uniform \(D\), use \(f\) as the integration variable. Since \(|df/dE|=f(1-f)/kT\) and \(R=cn/f\), with \(\tau=1/(cn)\),

\[
C_{it}=q^2D\int_0^1\frac{df}{1+i\omega\tau f}=q^2D\,\frac{\ln(1+i\omega\tau)}{i\omega\tau}.
\]

With \(x=\omega\tau\), its loss part is \(q^2D\ln(1+x^2)/(2x)\). Setting the derivative to zero gives \(2x^2/(1+x^2)=\ln(1+x^2)\), hence \(x=1.98\). Because \(\tau=e^{\varepsilon_F/kT}/(\sigma vN_c)\), the loss peak at frequency \(\omega\) belongs to the depth

\[
\varepsilon=kT\ln\frac{1.98\,\sigma vN_c}{\omega}.
\]

Take \(\sigma=10^{-15}\) cm² and electron mass 0.067. At 300 K, \(\sigma vN_c=1.81\times10^{10}\) s⁻¹ and \(kT=25.85\) meV, so 1 MHz corresponds to 0.224 eV and 1 kHz to 0.402 eV. This is a slice of the upper half of the gap, with soft edges.

**A slow band leaks during a bias scan.** The quadratic law for slow traps holds at fixed \(R\), but \(R\) contains \(n\), which changes with bias. When the Fermi level lies well above a deep trap, \(n\gg n_1\), so \(1-f\approx n_1/n\) and \(R\approx cn\). Put \(y=cn/\omega_1\) and \(e_n=cn_1\). The trap's in-phase response at \(\omega_1\) is then

\[
\frac{n_1}{n}\,\frac{1}{1+1/y^2}=\frac{e_n}{\omega_1}\,\frac{y}{1+y^2}\le\frac{e_n}{2\omega_1}.
\]

The maximum is at \(y=1\) for every such trap, so the largest leakage is

\[
C_{\rm leak}=\frac{q^2}{kT}\,\frac{1}{2\omega_1}\int D\,e_n\,dE,
\]

which is linear in \(e_n/\omega_1\), not quadratic.

Fast traps have no such route. Whatever the bias, \(R\ge e_n\), so their lag stays small if \(e_n\gg\omega_2\).

**The terminal capacitance.** Let \(u=q\psi/kT\), with \(\psi\) measured from the bulk and negative in depletion. For donor density \(N\), Poisson's equation is \(u''=(e^u-1)/L^2\), with \(L^2=\epsilon_skT/(q^2N)\). Multiplying by \(u'\) and integrating from the bulk gives \(u'^2=2(e^u-u-1)/L^2\). The semiconductor charge is \(Q_s=\epsilon_s(kT/q)|u'|\) at the surface, so

\[
C_s=-\frac{dQ_s}{d\psi}=\frac{\epsilon_s}{L}\,\frac{1-e^{u_s}}{\sqrt{2(e^{u_s}-u_s-1)}},\qquad
u_s=-\frac{\varepsilon_F-kT\ln(N_c/N)}{kT}.
\]

Traps and depletion layer follow the same \(\delta\psi\), so their capacitances add. The oxide carries the same gate charge in series:

\[
\frac1C=\frac1{C_{ox}}+\frac1{C_s+C_{it}} .
\]

**Worked example.** I take \(N=10^{17}\) cm⁻³, 8 nm of oxide and relative permittivities 12.9 and 9.0, which gives \(C_{ox}=996\) nF/cm². A uniform background of \(2\times10^{10}\) cm⁻²eV⁻¹ is present throughout. To it I add one Gaussian band at a time, with peak \(10^{13}\) cm⁻²eV⁻¹, standard deviation 30 meV and total \(7.5\times10^{11}\) cm⁻². The energy integral is done numerically. The table gives the largest value of \(C(1\,\text{kHz})/C(1\,\text{MHz})-1\), with \(C\) the real part, as \(\varepsilon_F\) runs from 0.08 to 0.64 eV.

| Added band | 300 K | Other temperature |
|---|---|---|
| none | 1.47 % | 1.75 % (400 K), 0.83 % (120 K) |
| 0.64 eV (slow) | 1.54 % | 60 % (400 K) |
| 0.60 eV | 1.89 % | |
| 0.10 eV (fast) | 1.48 % | 159 % (120 K) |
| 0.32 eV | 230 % | |

A band 500 times denser than the background at its peak changes the room-temperature result by less than 0.1 percentage point if it lies at 0.64 or 0.10 eV. The same band inside the slice, at 0.32 eV, is unmistakable.

The leakage law explains the slow rows. For a Gaussian band of total \(N_t\), centre \(\varepsilon_0\) and width \(s\), \(\int D\,e_n\,dE=N_t\,e_n(\varepsilon_0)\,e^{s^2/2(kT)^2}\). At 0.64 eV and 300 K, \(e_n=0.32\) s⁻¹ and the exponential factor is 1.96, so

\[
C_{\rm leak}=\frac{q^2N_t}{kT}\,\frac{0.32\times1.96}{2\times6283}
=(4.66\ \mu\text{F/cm}^2)(5.0\times10^{-5})=0.23\ \text{nF/cm}^2 .
\]

Moving the band to 0.60 eV multiplies this by \(e^{0.04/0.02585}=4.7\), to 1.1 nF/cm², and it begins to show. At 400 K, \(e_n(0.64\ \text{eV})=278\) s⁻¹, and the same estimate gives about 110 nF/cm², roughly a tenth too high because \(n\gg n_1\) holds less well at this temperature. The band is then obvious, although its centre still lies below the 400 K slice of 0.318 to 0.556 eV.

**Finding the slow traps.** Hold \(\varepsilon_F\) at 0.64 eV. The capacitance is 111.87 nF/cm² at both 1 kHz and 1 MHz, but 510.2 nF/cm² at 1 mHz, which stands here for a quasi-static measurement. Removing the oxide from each value, by \((1/C-1/C_{ox})^{-1}\), gives 1046 and 126 nF/cm². The difference divided by \(q\) is

\[
D\approx\frac{(1046-126)\times10^{-9}}{1.602\times10^{-19}}=5.7\times10^{12}\ \text{cm}^{-2}\text{eV}^{-1}.
\]

This is below the peak of \(10^{13}\) because the method returns an average of \(D\) weighted by \(f(1-f)/kT\). That weight has a full width at half maximum of \(3.53\,kT=91\) meV, wider than the band's 71 meV. Using 1 kHz as the "low" frequency instead would give \(2\times10^6\) cm⁻²eV⁻¹.

The slow band also stretches a sufficiently slow dc sweep. Moving \(\varepsilon_F\) from 0.30 to 0.64 eV takes 0.454 V at the gate, against 0.394 V with the background alone. The extra 60 mV is the charge of half the band divided by \(C_{ox}\). Near the band centre the bias must change slowly compared with \(1/R=1.6\) s, so a uniform sweep from 0.30 towards 0.64 eV, which must empty the traps, should take a minute or more. If it is much faster, most of the charge stays frozen and most of this stretch is lost. The return sweep, started after a long wait at 0.64 eV, keeps the full 60 mV even when fast, because capture speeds up as \(n\) rises; the traps merely fill at a smaller \(\varepsilon_F\).

**Finding the fast traps.** At \(\varepsilon_F=0.10\) eV the fast band raises the 1 MHz capacitance from 308 to 575.5 nF/cm², but it does so at 1 mHz and 1 kHz too. Comparing low and high frequency then yields \(3\times10^8\) cm⁻²eV⁻¹, although the band adds a thermally averaged density of about \(5.7\times10^{12}\). Adding a quasi-static curve to this comparison does not help, because the traps follow the signal at every frequency used. Cooling does: at 120 K the visible slice is 0.070 to 0.142 eV. Frequencies well above 1 MHz are another route, and the loss part shows the band earlier than the real part, because for fast traps it is of first order in \(\omega/R\). At 1 MHz and 300 K the loss part of \(C_{it}\) already reaches 17 nF/cm² near \(\varepsilon_F=0.155\) eV, against at most 1.3 nF/cm² for the background alone. It has to be separated from the loss due to series resistance, which also grows with frequency. A third is to compare the measured capacitance with the calculated \(C_s\) in series with the oxide, which requires the doping and the surface potential to be known; integrating a quasi-static curve over gate bias supplies the latter only up to a constant, which has to be fixed separately. Here an error of 10 meV in the surface potential already mimics about \(2\times10^{11}\) cm⁻²eV⁻¹.

**How far this carries over to a real capacitor.** The material parameters are rough GaAs values, and the background is deliberately low; I would expect a real oxide on GaAs to have at least ten times more. Dispersion grows nearly in proportion to a small background, so ten times more gives 14 % for this doping and oxide. The figure depends strongly on the doping, because \(C_{it}\) competes with \(C_s\): the same tenfold background gives about 45 % at \(N=10^{16}\) cm⁻³ and about 4 % at \(10^{18}\) cm⁻³ (the latter with Fermi–Dirac statistics). The density that your 2 % allows in the visible slice must be worked out for your own doping and oxide.

The fast band hides only while \(e_n\gg\omega_2\): with \(\sigma=10^{-16}\) cm² the 300 K dispersion of the fast-band sample is 8 %, and with \(10^{-17}\) cm² it is 50 %. The hiding of the slow band depends most on its emission rate:

- With \(\sigma=10^{-14}\) cm² the 300 K dispersion of the slow-band sample is 2.7 %, and with \(10^{-13}\) cm² it is 15 %. A deeper band would then be needed to stay hidden.
- The surface field \(F=0.127\) MV/cm at \(\varepsilon_F=0.64\) eV lets thermally raised electrons tunnel through the top of the barrier. With a triangular barrier, emission speeds up by \(1+\int_0^{0.60\,\mathrm{eV}} e^{E/kT-4\sqrt{2m}E^{3/2}/(3q\hbar F)}dE/kT=6.4\), where \(E\) is the energy below the barrier top. Applying this factor to all rates at every bias gives 2.2 %. That overstates the effect at the leakage maximum, near \(\varepsilon_F=0.4\) eV, where the field is weaker.
- Exchange with holes adds \(c_p(p+p_1)\) to \(R\) if holes stay in equilibrium. With equal cross-sections and a hole mass of 0.5, it leaves 1.54 % at 300 K and changes 60 % to 61 % at 400 K.

Traps inside the oxide, reached by tunnelling, are left out. They can form a further slow population. I have also assumed that \(\sigma\) and the trap depth do not change with temperature; if they do, the energy slices shift.

What your data support is a statement with its range attached: an upper bound on the trap density, set by your doping and oxide, between roughly 0.22 and 0.40 eV below the conduction band, for the assumed cross-section, at 300 K. To say more, repeat the measurement hot and cold, and add a quasi-static curve. A band well into the lower half of the gap, say at 0.95 eV, stays hidden even then if \(\varepsilon_F\) does not go beyond 0.64 eV, because its traps remain filled. A p-type capacitor is better suited to finding it.
